\section*{Relativistic gradient correction to the kinetic energy from static linear response}

\section{From response to functional}

Q. Without relativity the Thomas--Fermi kinetic energy is corrected by $\int|\nabla n|^2/(72n)$. Near a heavy nucleus the local Fermi momentum is comparable to $c$. What replaces the correction there, and how can a weak perturbation of a uniform gas determine it?

A. Take noninteracting, unpolarized Dirac electrons in a static scalar potential $v$, in Hartree units, with $v$ too weak to close the gap between positive and negative levels. The positive levels $\varepsilon_a$ of the full Dirac operator are filled up to $\mu$, with the rest energy $c^2$ removed from both, and the negative levels are ignored for now. This is the no-sea prescription. The kinetic energy is $T_s=\sum_a\varepsilon_a-\int vn$. The Hellmann--Feynman theorem gives $\delta\sum_a\varepsilon_a=\int n\,\delta v+\mu\,\delta N$, so
\begin{equation}
\delta T_s=\int(\mu-v)\,\delta n\,d^3r .
\end{equation}
No minimum principle was used, which matters because the Dirac spectrum is unbounded below. Around a uniform density write the second-order part of $T_s$ per volume as $\tfrac12\sum_{\mathbf q}K(q)|\delta n_{\mathbf q}|^2$. Equation (1) then reads $K\,\delta n_{\mathbf q}=-v_{\mathbf q}$. The static response is defined by $\delta n_{\mathbf q}=\chi(q)v_{\mathbf q}$, hence $K=-1/\chi$.

Q. That kernel describes infinitesimal ripples. A functional must serve densities that change by large factors.

A. The link is an assumption: $T_s[n]$ has an expansion in gradients with coefficients local in $n$. Isotropy allows two scalars with two derivatives, $|\nabla n|^2$ and $\nabla^2n$. Partial integration, $\int C(n)\nabla^2n=-\int C'(n)|\nabla n|^2$, merges them, so through second order $T_s=\int[t_0(n)+B(n)|\nabla n|^2]$. For $n+\delta n$ the terms quadratic in $\delta n$ are $\tfrac12t_0''\delta n^2+B|\nabla\delta n|^2$, which gives $K=t_0''+2Bq^2$. With $\chi=\chi_0+\chi_2q^2+\chi_4q^4+\dots$,
\begin{equation}
-\frac1\chi=-\frac1{\chi_0}+\frac{\chi_2}{\chi_0^2}q^2+\Big(\frac{\chi_4}{\chi_0^2}-\frac{\chi_2^2}{\chi_0^3}\Big)q^4+\dots,\qquad B=\frac{\chi_2}{2\chi_0^2}.
\end{equation}
One function $B(n)$ is unknown and linear response supplies it at each density. At fourth order this stops being enough, since a term such as $|\nabla n|^4$ has no part quadratic in $\delta n$.

\section{The response of the Dirac gas}

Q. Which intermediate states enter $\chi$? Having ignored the negative levels, I would drop them here too.

A. They are unoccupied in the counting but they belong to the basis. An eigenstate of the perturbed operator is $\phi_a+\sum_b\phi_b\langle b|v|a\rangle/(\varepsilon_a-\varepsilon_b)$ with $b$ running over the complete free set. Take plane-wave spinors $u_a e^{i\mathbf k\cdot\mathbf r}$ and $v=v_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+{\rm c.c.}$ In $\delta n=\sum_a\phi_a^\dagger\delta\phi_a+{\rm c.c.}$ the coefficient of $e^{i\mathbf q\cdot\mathbf r}$ receives $|u_b^\dagger u_a|^2v_{\mathbf q}/(\varepsilon_a-\varepsilon_b)$ from the first term with $b$ at $\mathbf k'=\mathbf k+\mathbf q$, and from the conjugate term with $b$ at $\mathbf k-\mathbf q$. The substitution $\mathbf k\to-\mathbf k$ makes the two equal, which gives a factor 2. A pair with both members occupied cancels between $(a,b)$ and $(b,a)$, so vanishing denominators are read as principal values.

The spin sums follow from projectors. Let $h=c\boldsymbol\alpha\cdot\mathbf k+\gamma^0c^2$, with $h^2=E^2$, $E=c\sqrt{c^2+k^2}$, and $P_\pm=\tfrac12(1\pm h/E)$. The four matrices are traceless, anticommute and square to one, so ${\rm Tr}\,h=0$ and ${\rm Tr}\,hh'=4(c^2\mathbf k\cdot\mathbf k'+c^4)$. Therefore
\begin{equation}
{\rm Tr}\,P_+P'_\pm=1\pm A,\qquad A=\frac{c^4+c^2\mathbf k\cdot\mathbf k'}{EE'} .
\end{equation}
The denominators are $E-E'$ for positive and $E+E'$ for negative intermediate states:
\begin{equation}
\chi_D=2\int_{k<k_F}\!\frac{d^3k}{(2\pi)^3}\Big[\frac{1+A}{E-E'}+\frac{1-A}{E+E'}\Big],\qquad k_F=(3\pi^2n)^{1/3}.
\end{equation}

Q. The root $E'$ depends on the angle. Can the angular integral be done?

A. The root drops out when both terms are kept. Put $\mathbf k=c\mathbf x$, $\mathbf q=c\mathbf Q$, $E=c^2\epsilon$, $\epsilon=\sqrt{1+x^2}$, so that $d^3k/E\to c\,d^3x/\epsilon$, and let $\beta=k_F/c$, $\eta=\sqrt{1+\beta^2}$, $a={\rm arsinh}\,\beta$. Over the common denominator $\epsilon^2-\epsilon'^2=-(2\mathbf x\cdot\mathbf Q+Q^2)$ the numerator is
\begin{align}
(1+A)(\epsilon+\epsilon')+(1-A)(\epsilon-\epsilon')&=2\epsilon+2A\epsilon'=\frac2\epsilon\,(2\epsilon^2+\mathbf x\cdot\mathbf Q)\nonumber\\
&=\frac2\epsilon\Big[2\epsilon^2-\frac{Q^2}2+\frac12(2\mathbf x\cdot\mathbf Q+Q^2)\Big],
\end{align}
where $1+\mathbf x\cdot\mathbf x'=\epsilon^2+\mathbf x\cdot\mathbf Q$ was used. With $u$ the cosine of the angle, $d^3x/(2\pi)^3=x^2dx\,du/4\pi^2$, and the principal value of $\int_{-1}^1du/(2xQu+Q^2)$ is $L/(2xQ)$ with $L(x)=\ln|(2x+Q)/(2x-Q)|$. The prefactor is $-2c\cdot2/4\pi^2=-c/\pi^2$, and
\begin{equation}
\chi_D=-\frac c{\pi^2}\int_0^\beta dx\Big[\Big(\epsilon-\frac{Q^2}{4\epsilon}\Big)\frac xQL+\frac{x^2}\epsilon\Big].
\end{equation}
For $\beta,Q\ll1$ the bracket tends to $xL/Q$, whose integral is the Lindhard function.

Q. I would expand $L$ in $Q/2x$, but the second term goes as $1/x^2$ and diverges at $x=0$.

A. That series fails for $x<Q/2$, so the integral has to be done first. Let $G=\epsilon^3/3-Q^2\epsilon/4$, whose derivative is $x(\epsilon-Q^2/4\epsilon)$. Let $\epsilon_Q=\sqrt{1+Q^2/4}$, $G_0=G(Q/2)=\epsilon_Q(2-Q^2)/6$ and $D=4x^2-Q^2$, so that $L'=-4Q/D$. Integrate by parts with $G-G_0$, which vanishes where $L$ is singular; $L(0)=0$:
\begin{equation}
\int_0^\beta\frac{G'L}Qdx=\frac{[G(\beta)-G_0]L(\beta)}Q+\int_0^\beta\frac{4(G-G_0)}Ddx .
\end{equation}
Since $\epsilon^2=\epsilon_Q^2+D/4$,
\begin{equation}
\epsilon G=\epsilon^2\Big(\frac{\epsilon^2}3-\frac{Q^2}4\Big)=\epsilon_QG_0+\frac D4\Big(\frac23-\frac{Q^2}{12}\Big)+\frac{D^2}{48},
\end{equation}
and with $D/12=x^2/3-Q^2/12$ this gives $4G/D=[4\epsilon_QG_0/D+\tfrac23-Q^2/6+x^2/3]/\epsilon$. The regular pieces use $\int_0^\beta dx/\epsilon=a$ and $\int_0^\beta x^2dx/\epsilon=(\beta\eta-a)/2$. Together with the last term of (6) they sum to $(\tfrac23-Q^2/6)a+\tfrac43\cdot\tfrac12(\beta\eta-a)=\tfrac23\beta\eta-Q^2a/6$. The two singular pieces are principal values of the type $\int_0^sdu/(\kappa^2u^2-Q^2)=(2\kappa Q)^{-1}\ln|(\kappa s-Q)/(\kappa s+Q)|$. The piece $-4G_0\int dx/D$ has $\kappa=2$ and equals $+G_0L(\beta)/Q$, which cancels the $G_0$ boundary term. For the other, substitute $t=x/\epsilon$, with $dx=\epsilon^3dt$ and $\epsilon^2=1/(1-t^2)$; then $dx/(\epsilon D)=dt/(4\epsilon_Q^2t^2-Q^2)$, so $\kappa=2\epsilon_Q$ and $s=\beta/\eta$. The result is
\begin{align}
-\frac{\pi^2\chi_D}c={}&\frac23\beta\eta-\frac{Q^2a}6+\frac\eta Q\Big(\frac{\eta^2}3-\frac{Q^2}4\Big)L(\beta)\nonumber\\
&-\frac{\epsilon_Q(2-Q^2)}{6Q}\ln\Big|\frac{1+y}{1-y}\Big|,\qquad y=\frac{Q\eta}{2\epsilon_Q\beta}.
\end{align}

\section{The coefficient}

Q. Now expand, and let me see the powers of $1/\beta$ cancel.

A. For real $Q<2\beta$ both $Q/2\beta$ and $y$ are below one, the latter because $y^2<1$ means $Q^2\eta^2<4\beta^2+Q^2\beta^2$. Use $\ln\frac{1+z}{1-z}=2z(1+z^2/3+z^4/5+\dots)$. The third and fourth terms of (9) become
\begin{align}
&\eta\Big(\frac{\eta^2}3-\frac{Q^2}4\Big)\Big(\frac1\beta+\frac{Q^2}{12\beta^3}+\frac{Q^4}{80\beta^5}\Big),\nonumber\\
&-\frac\eta\beta\Big(\frac13-\frac{Q^2}6\Big)\Big(1+\frac{y^2}3+\frac{y^4}5\Big),\qquad y^2=\frac{Q^2\eta^2}{4\beta^2}\Big(1-\frac{Q^2}4+\dots\Big).
\end{align}
Collect powers of $Q$ in (9), using $\eta^2-1=\beta^2$:
\begin{align}
Q^0&:\ \frac23\beta\eta+\frac{\eta^3-\eta}{3\beta}=\beta\eta,\nonumber\\
Q^2&:\ -\frac a6+\frac{\eta^3}{36\beta^3}-\frac\eta{4\beta}-\frac{\eta^3}{36\beta^3}+\frac\eta{6\beta}=-\frac1{12}\Big(\frac\eta\beta+2a\Big),\nonumber\\
Q^4&:\ \frac{\eta^3-\eta^5}{240\beta^5}-\frac\eta{48\beta^3}+\frac{\eta^3}{144\beta^3}+\frac{\eta^3}{72\beta^3}=-\frac{\eta^3}{240\beta^3}+\frac\eta{48\beta}.
\end{align}
Multiplying by $-c/\pi^2$ and setting $Q=q/c$,
\begin{equation}
\chi_0=-\frac{k_F\eta}{\pi^2},\quad\chi_2=\frac{\eta/\beta+2a}{12\pi^2c},\quad\chi_4=\frac1{\pi^2c^3}\Big(\frac{\eta^3}{240\beta^3}-\frac\eta{48\beta}\Big).
\end{equation}

Q. Does the zeroth order reproduce relativistic Thomas--Fermi theory?

A. It does. The uniform gas has $t_0=(c^5/\pi^2)\int_0^\beta x^2(\epsilon-1)dx=(c^5/8\pi^2)[\beta(1+2\beta^2)\eta-a]-c^2n$; the bracket has derivative $(8\beta^2+8\beta^4)/\eta=8\beta^2\eta$. Then $t_0'=\mu=c^2(\eta-1)$, $d\mu/dk_F=k_F/\eta$ and $dn/dk_F=k_F^2/\pi^2$, so $t_0''=\pi^2/(k_F\eta)=-1/\chi_0$, as (2) requires.

Q. Then what is $B$?

A. Insert (12) in (2), take out $\eta/\beta$, and use $c\beta=k_F$ and $\pi^2/k_F^3=1/(3n)$:
\begin{equation}
B=\frac{\eta/\beta+2a}{12\pi^2c}\,\frac{\pi^4}{2k_F^2\eta^2}=\frac{\pi^2}{24k_F^3}\,\frac{1+2\beta a/\eta}\eta ,
\end{equation}
\begin{equation}
T_2=\int\frac{|\nabla n|^2}{72n}\,\Phi\,d^3r,\qquad\Phi=\frac1\eta\Big[1+\frac{2\beta}\eta\,{\rm arsinh}\,\beta\Big],
\end{equation}
with $\beta$ taken at the local density. For small $\beta$, $\Phi\approx(1-\beta^2/2)(1+2\beta^2)\approx1+\tfrac32\beta^2$, and $\beta\to0$ returns one ninth of the von Weizs\"acker term $|\nabla n|^2/8n$. For large $\beta$, $\eta\approx\beta$ and $a\approx\ln2\beta$ give $\Phi\approx(1+2\ln2\beta)/\beta\to0$. In between lies a maximum, which a one-dimensional numerical search places at $\beta=1.446$ with $\Phi=1.658$.

Q. How slow must the variation be?

A. The series for the logarithms converge for real $q<2k_F$, and their first terms suffice only when $q$ is well below that limit. There is a second scale. At $Q^2\to-4$ one has $\epsilon_Q\to0$ and $y\to i\infty$, the logarithm in the last term of (9) tends to $i\pi$, and the term is proportional to $\epsilon_Q$, a square-root branch point at the pair threshold. The series of $\chi_D$ therefore converges only for $q<2c$, a smaller radius than $2k_F$ when $\beta>1$. The radius of convergence does not by itself fix the accuracy of the low orders. At $q=2c$ the second-order kernel is within $0.3\%$ of $-1/\chi_D$ for $\beta=3$, but $8.3\%$ below it for $\beta=1.5$, where $q$ is already two thirds of $2k_F$.

\section{Negative-energy states and the vacuum}

Q. I return to my objection. Suppose I project the Hamiltonian on free positive-energy spinors. Do I get (14)?

A. No. That removes the second term of (4), called $\chi^{\rm pair}$ here. From $(\epsilon-\epsilon')^2-Q^2=2-2\epsilon\epsilon'+2\mathbf x\cdot\mathbf x'$ follows
\begin{equation}
1-A=\frac{Q^2-(\epsilon-\epsilon')^2}{2\epsilon\epsilon'} .
\end{equation}
To lowest order $\epsilon'-\epsilon=xQu/\epsilon$, and the average of $u^2$ is $\tfrac13$. The denominator $\epsilon+\epsilon'$ is $2\epsilon$ and is bounded away from zero, so expansion under the integral is allowed:
\begin{equation}
\chi^{\rm pair}=\frac{cQ^2}{4\pi^2}\int_0^\beta\frac{x^2dx}{\epsilon^3}\Big(1-\frac{x^2}{3\epsilon^2}\Big)=\frac{cQ^2}{4\pi^2}\int_0^s\frac{t^2-t^4/3}{1-t^2}dt,
\end{equation}
with $s=\beta/\eta$ and ${\rm artanh}\,s=a$. The two integrals are $a-s$ and $a-s-s^3/3$, so
\begin{equation}
\chi_2^{\rm pair}=\frac1{\pi^2c}\Big(\frac{a-s}6+\frac{s^3}{36}\Big),\qquad\chi_2-\chi_2^{\rm pair}=\frac{1/s+2s-s^3/3}{12\pi^2c}.
\end{equation}
The term $a/6$ of $\chi_2$ is gone and $\chi_0$ is unchanged. Since $\Phi=12\pi^2c\,\chi_2s/\eta$, the projected theory has $\Phi_+=(1+2s^2-s^4/3)/\eta$. For small $\beta$, $a-s\approx\beta^3/3$ gives $\chi_2^{\rm pair}\approx\beta^3/(12\pi^2c)$ and $\Phi-\Phi_+\approx\beta^4$. The formulas give $\Phi=1.0570$, $\Phi_+=1.0555$ at $\beta=0.2$ and $1.4073$, $0.8001$ at $\beta=3$. Equation (14) thus belongs to the theory in which the positive levels are those of the full operator.

Q. If negative-energy states matter, the filled Dirac sea should respond as well and change $B$.

A. Fill the sea. Negative-to-negative pairs cancel as before, and negative-to-positive transitions have denominator $-(E+E')$. Because the sum over intermediate states is unrestricted, the sea adds a term independent of $n$,
\begin{equation}
\chi=\chi_D+\chi_V,\qquad\chi_V=-2\int_{\rm all\ \mathbf k}\frac{d^3k}{(2\pi)^3}\frac{1-A}{E+E'} .
\end{equation}
In the sum, $\chi^{\rm pair}$ cancels the part of $\chi_V$ whose positive state lies below $k_F$: it is the Pauli blocking of virtual pairs. With a cutoff $\Lambda$ the $q^2$ coefficient of $\chi_V$ is $-\chi_2^{\rm pair}$ at $\beta=\Lambda/c$, which diverges as $-\ln(2\Lambda/c)/(6\pi^2c)$. By Poisson's equation $q^2v_{\mathbf q}$ is proportional to the external charge that makes $v$, so this term rescales that charge. Renormalization imposes that the charge seen at $q\to0$ in the vacuum is the physical one, and that condition subtracts the whole $q^2$ term. Then $\chi_0$, $\chi_2$ and $B$ are those of $\chi_D$. This also interprets the arsinh for $\beta\gg1$: the medium has pair states from $k_F$ to $\Lambda$, the subtraction refers to pair states from about $c$ to $\Lambda$, and the difference is $+\ln(2\beta)/(6\pi^2c)$ to leading logarithm.

Q. What is left of the vacuum?

A. A term of order $q^4$. Shift to momenta $\mathbf x\pm\mathbf Q/2$, which costs no surface term as $\Lambda\to\infty$ because the divergence is logarithmic. Let $w=xQu$, $W=\epsilon^2+Q^2/4$, $\epsilon_\pm^2=W\pm w$, $\Pi=\epsilon_+\epsilon_-$, $\Sigma=\epsilon_++\epsilon_-$, so that $\epsilon_+-\epsilon_-=2w/\Sigma$. Then $\Pi\approx W(1-w^2/2W^2)$ and $\Sigma^2=2W+2\Pi\approx4W(1-w^2/4W^2)$, and by (15) the integrand is
\begin{equation}
\frac{Q^2-4w^2/\Sigma^2}{2\Pi\Sigma}\approx\frac{Q^2-w^2/W-w^4/4W^3}{4W^{3/2}}\Big(1+\frac{5w^2}{8W^2}\Big).
\end{equation}
With $1/W\approx\epsilon^{-2}-Q^2/4\epsilon^4$ and $W^{-3/2}\approx\epsilon^{-3}(1-3Q^2/8\epsilon^2)$ the fourth-order part is
\begin{equation}
\frac1{4\epsilon^3}\Big[-\frac{3Q^4}{8\epsilon^2}+\Big(\frac14+\frac58+\frac38\Big)\frac{Q^2w^2}{\epsilon^4}-\Big(\frac14+\frac58\Big)\frac{w^4}{\epsilon^6}\Big].
\end{equation}
The averages of $u^2,u^4$ are $\tfrac13,\tfrac15$. With weight $x^2dx$ the substitution $t=x/\epsilon$ turns the radial integrals into $\int_0^1t^2,t^4,t^6\,dt=\tfrac13,\tfrac15,\tfrac17$, and the bracket integrates to $Q^4(-\tfrac18+\tfrac1{12}-\tfrac1{40})=-Q^4/15$. The prefactor is $-c/\pi^2$ times $\tfrac14$, so $\chi_V^{\rm ren}=+q^4/(60\pi^2c^3)+\dots$ For $\beta\to\infty$ (12) gives $\chi_4\to(\tfrac1{240}-\tfrac1{48})/\pi^2c^3=-1/(60\pi^2c^3)$, and the two cancel, as expected when the pairs that build this convergent term are blocked.

\section{Numbers}

Q. Show me a case where the factor makes a visible difference.

A. Take a model gas with $\beta=1$ and $q=k_F/2$. With $c=137.036$, $k_F=137.036$ bohr$^{-1}$, $q=68.518$ bohr$^{-1}$, $n=k_F^3/3\pi^2=86912.65$ bohr$^{-3}$, $\eta=1.414214$ and $a=0.881374$,
\begin{align}
\Phi&=\frac{1+2(0.881374)/1.414214}{1.414214}=1.58848,\nonumber\\
B&=\frac{1.58848}{72(86912.65)}=2.53844\times10^{-7}\ {\rm Ha\,bohr^5},\nonumber\\
\chi_0&=-137.036(1.414214)/\pi^2=-19.6359\ {\rm Ha^{-1}bohr^{-3}}.
\end{align}
In the unit of $\chi_0$, (12) gives $\chi_2q^2=0.91898$ and $\chi_4q^4=-0.01534$; the three terms sum to $-18.7322$, and the closed form (9) gives $\chi_D=-18.7318$. The reference kernel is $-1/\chi_D=0.0533851$ Ha\,bohr$^3$. Zeroth order gives $1/19.6359=0.0509272$, lower by $4.60\%$ of the reference. Second order gives
\begin{equation}
0.0509272+2(2.53844\times10^{-7})(68.518)^2=0.0533107,
\end{equation}
lower by $0.14\%$. The gap of $7.4\times10^{-5}$ is mostly the $q^4$ term of (2), $-0.01534/19.6359^2+0.91898^2/19.6359^3=7.2\times10^{-5}$. Setting $\Phi=1$ gives $0.0524277$, lower by $1.79\%$, and $\Phi_+=1.35529$ gives $0.0529608$, lower by $0.79\%$; the last figure is mainly the difference between the two theories, since the reference is unprojected. Gauss--Legendre quadrature of (18) in the shifted form, with the $Q^2$ term subtracted in the integrand, gives $\chi_V^{\rm ren}=0.01409$ and moves the kernel to $0.0534253$.

Q. And an atom?

A. Two noninteracting electrons in the $1s$ level of a point nucleus give a closed no-sea reference, which omits electron repulsion, nuclear size and vacuum effects. The radial Dirac equations for the large and small components of this level are
\begin{equation}
-c\Big(S'+\frac Sr\Big)-\frac ZrP=\varepsilon P,\qquad c\Big(P'-\frac Pr\Big)-\Big(\frac Zr+2c^2\Big)S=\varepsilon S .
\end{equation}
Try $P=r^\gamma e^{-Zr}$, $S=-\lambda P$. The $1/r$ terms require $c\lambda(1+\gamma)=Z$ and $\lambda Z=c(1-\gamma)$, so $\gamma=\sqrt{1-Z^2/c^2}$. The constant terms of the first equation give $\varepsilon=-c\lambda Z=c^2(\gamma-1)$, and those of the second reduce to $c\lambda(1+\gamma)=Z$ again. With $\rho=2Zr$ the radial weight is $\rho^{2\gamma}e^{-\rho}/\Gamma(2\gamma+1)$, so $\langle1/\rho\rangle=1/2\gamma$, $\langle1/\rho^2\rangle=1/[2\gamma(2\gamma-1)]$, and
\begin{equation}
n=\frac{2(2Z)^3\rho^{2\gamma-2}e^{-\rho}}{4\pi\Gamma(2\gamma+1)},\qquad T_s=2\Big[c^2(\gamma-1)+\frac{Z^2}\gamma\Big].
\end{equation}
For $Z=80$, $\gamma=0.81191$ and $T_s=2[137.036^2(-0.18809)+6400/0.81191]=8701$ Ha, or 236.8 keV. Here $n'/n=2Z[(2\gamma-2)/\rho-1]$. With $\Phi=1$ the averages above give
\begin{equation}
T_2=\frac{Z^2}9\Big[\frac{2(\gamma-1)^2}{\gamma(2\gamma-1)}-\frac{2(\gamma-1)}\gamma+1\Big]=\frac{Z^2}{9(2\gamma-1)},
\end{equation}
which is 1140 Ha for $Z=80$. The integrals $T_0=\int t_0$ and $T_2$ with $\Phi$ were done by Gauss--Legendre quadrature in $\ln\rho$. Energies are in hartree and errors are relative to $T_s$.
\begin{center}
\begin{tabular}{rrrrrrr}
$Z$&$T_s$&$T_0$&$T_2$&$T_2(\Phi{=}1)$&err.\ $T_0$&err.\ $T_0{+}T_2$\\
20&406.5&370.3&47.6&45.4&$-8.9\%$&$+2.8\%$\\
50&2781&2435&401&322&$-12.4\%$&$+2.0\%$\\
80&8701&7060&1663&1140&$-18.9\%$&$+0.25\%$
\end{tabular}
\end{center}
The ratio of the two $T_2$ columns, a weighted mean of $\Phi$, grows from 1.047 through 1.246 to 1.459. At $Z=80$ the sum is $7060+1663=8723$ Ha, or 237.4 keV; with $\Phi_+$ the correction would be 1424 Ha.

Q. An error of $0.25\%$ for the heaviest case looks like a confirmation.

A. It cannot be counted as one, because this density violates the condition of the derivation. At $r=1/Z$, where $\rho=2$ and (24) gives $\beta=0.813$, one has $|n'/n|=160(2-0.81191)\approx190$ bohr$^{-1}$ against $2k_F=2(0.813c)\approx223$ bohr$^{-1}$, a ratio of about $0.85$ where the expansion needs a ratio much smaller than one. Toward the nucleus $|n'/n|$ grows as $1/r$ while $k_F$ grows as $r^{-(2-2\gamma)/3}$, and in the tail $k_F\to0$ at finite $n'/n$, so the expansion parameter diverges at both ends. The table shows that $T_0$ falls further below $T_s$ as $Z$ rises and that $T_2$ with $\Phi$ grows enough to keep the sum within $3\%$ of $T_s$ in these three cases. It does not show that $\Phi$ improves every case: with $\Phi=1$ the sums are off by $+2.3\%$, $-0.9\%$ and $-5.8\%$, so of the three rows the factor helps only at $Z=80$. With $\Phi$ the error of the sum falls across the three rows, and its small value at $Z=80$ marks a nearby change of sign: the same integrals give $-0.04\%$ at $Z=85$, a minimum of $-0.39\%$ near $Z=96$, and $+1.4\%$ at $Z=110$.
